# Thermal Instability of a Lamp-Heated Wafer at Fixed Irradiance: a program that tests the result

```python
"""Thermal stability of a lamp-heated wafer at fixed irradiance.

Result under test: for C dT/dt = A(T) I - 2 eps(T) sigma T^4, a steady state
is unstable when a = dlnA/dlnT exceeds 4 + e, with e = dln(eps)/dlnT.
The growth rate is (2 eps sigma T^3 / C) (a - 4 - e).
A: absorptivity for the lamp; eps: total emissivity; C: heat capacity per area;
I: irradiance in the lamp band; T: wafer temperature.
Lengths are in cm, wavelengths in um, fluxes in W/cm2, temperatures in K.
The silicon parameters are rough typical values for a model wafer.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import jnp_zeros

SIGMA = const.Stefan_Boltzmann * 1e-4
C2 = const.h * const.c / const.k * 1e6          # um K
K_EV = const.k / const.e                        # eV/K
wafer = dict(thickness=0.0775, doping=1e16, cross=2e-18, film=8.0, nodes=80)
REFLECT = 0.3
NI_PREFACTOR, NI_ENERGY = 4e16, 0.6             # cm^-3 K^-1.5, eV
LAMP_T, BAND_LO, BAND_HI = 2800.0, 1.5, 3.5
RADIUS, CONDUCTIVITY, CONDUCTIVITY_HOT = 15.0, 0.6, 0.25   # cm, W/(cm K)
AMBIENT, GAS_H = 300.0, 1e-3                    # K, W/(cm2 K)


@lru_cache(maxsize=None)
def gauss(n):
    return np.polynomial.legendre.leggauss(n)


def intrinsic(T):
    return NI_PREFACTOR * T**1.5 * np.exp(-NI_ENERGY / (K_EV * T))


def optical_depth(lam, T):
    carriers = np.sqrt(wafer["doping"]**2 + 4 * intrinsic(T)**2)
    return wafer["cross"] * lam**2 * carriers * T / 300 * wafer["thickness"]


def slab(tau):
    return (1 - REFLECT) * (-np.expm1(-tau)) / (1 - REFLECT * np.exp(-tau))


def slab_derivative(tau):
    t = np.exp(-tau)
    return (1 - REFLECT)**2 * t / (1 - REFLECT * t)**2


def thermal_nodes(T):
    """Quadrature for blackbody power, split at the film's absorption edge."""
    u, w = gauss(wafer["nodes"])
    edge = C2 / (wafer["film"] * T)
    top = 50.0
    x = np.concatenate([edge * (u + 1) / 2, edge + (top - edge) * (u + 1) / 2])
    dx = np.concatenate([edge * w / 2, (top - edge) * w / 2])
    in_film = np.arange(x.size) < u.size
    return x, 15 / np.pi**4 * x**3 / np.expm1(x) * dx, in_film


def emissivity(T, T_radiation=None):
    """Wafer at T, averaged over a blackbody spectrum at T_radiation."""
    Tr = T if T_radiation is None else T_radiation
    x, weight, in_film = thermal_nodes(Tr)
    spectral = np.where(in_film, 1 - REFLECT, slab(optical_depth(C2 / (x * Tr), T)))
    return np.sum(weight * spectral)


def lamp_nodes(lo, hi):
    u, w = gauss(wafer["nodes"])
    lam = lo + (hi - lo) * (u + 1) / 2
    return lam, w * (hi - lo) / 2 * lam**-5 / np.expm1(C2 / (lam * LAMP_T))


def absorptivity(T, lo=BAND_LO, hi=BAND_HI):
    lam, weight = lamp_nodes(lo, hi)
    return np.sum(weight * slab(optical_depth(lam, T))) / np.sum(weight)


def slopes(T):
    """Analytic spectral averages: returns a and 4 + e."""
    ni2 = 4 * intrinsic(T)**2
    growth = 1 + ni2 / (wafer["doping"]**2 + ni2) * (1.5 + NI_ENERGY / (K_EV * T))
    lam, w = lamp_nodes(BAND_LO, BAND_HI)
    tau = optical_depth(lam, T)
    a = growth * np.sum(w * tau * slab_derivative(tau)) / np.sum(w * slab(tau))
    x, w, in_film = thermal_nodes(T)
    tau = optical_depth(C2 / (x * T), T)
    eps = np.where(in_film, 1 - REFLECT, slab(tau))
    change = np.where(in_film, 0.0, growth * tau * slab_derivative(tau))
    loss = np.sum(w * (eps * x / (-np.expm1(-x)) + change)) / np.sum(w * eps)
    return a, loss


def margin(T):
    a, loss = slopes(T)
    return a - loss


def heat_capacity(T):
    return wafer["thickness"] * (1.5 + 6e-4 * T)


def loss_flux(T, ambient=0.0, gas=0.0):
    flux = 2 * emissivity(T) * SIGMA * T**4
    if ambient > 0:
        flux -= 2 * emissivity(T, ambient) * SIGMA * ambient**4
        flux += 2 * gas * (T - ambient)
    return flux


def steady_irradiance(T, ambient=0.0, gas=0.0):
    return loss_flux(T, ambient, gas) / absorptivity(T)


def heating_rate(T, irradiance):
    return (absorptivity(T) * irradiance - loss_flux(T)) / heat_capacity(T)


def log_slope(f, T, h=1e-4):
    return np.log(f(T * (1 + h)) / f(T * (1 - h))) / np.log((1 + h) / (1 - h))


# Spectral averages against finite differences of the integrated properties
for T in (450.0, 650.0, 850.0, 1100.0):
    a, loss = slopes(T)
    assert abs(a - log_slope(absorptivity, T)) < 1e-4
    assert abs(loss - 4 - log_slope(emissivity, T)) < 1e-4


# Growth-rate formula against the nonlinear time evolution
def growth_formula(T):
    return 2 * emissivity(T) * SIGMA * T**3 / heat_capacity(T) * margin(T)


simulated = {}
for T in (450.0, 650.0, 1100.0):
    drive, rate = steady_irradiance(T), growth_formula(T)
    duration, delta = 1 / abs(rate), 1e-3
    run = solve_ivp(lambda t, y: [heating_rate(y[0], drive)], (0, duration),
                    [T + delta], method="DOP853", rtol=1e-12, atol=1e-10)
    simulated[T] = np.log((run.y[0, -1] - T) / delta) / duration
    assert abs(simulated[T] / rate - 1) < 1e-3
assert simulated[450.0] < 0 < simulated[650.0] and simulated[1100.0] < 0

# Turning points: zeros of the criterion against extrema of the steady curve
grid = np.arange(350.0, 1500.0, 5.0)
values = np.array([margin(T) for T in grid])
crossings = np.where(values[:-1] * values[1:] < 0)[0]
assert len(crossings) == 2
T_low, T_high = [brentq(margin, grid[i], grid[i + 1]) for i in crossings]
for T, sign in ((T_low, -1), (T_high, 1)):
    found = minimize_scalar(lambda z: sign * steady_irradiance(z), method="bounded",
                            bounds=(T - 40, T + 35), options={"xatol": 1e-6})
    assert abs(found.x - T) < 0.05
I_max, I_min = steady_irradiance(T_low), steady_irradiance(T_high)
T_hot = brentq(lambda T: steady_irradiance(T) - I_max, T_high, 1600)
T_cold = brentq(lambda T: steady_irradiance(T, AMBIENT) - I_min, 300.5, T_low)


# Starts from 300 K just below and just above the turning irradiance
def reach_600(t, y):
    return y[0] - 600


def reach_1000(t, y):
    return y[0] - 1000


ends = {}
for factor in (0.95, 1.05):
    run = solve_ivp(lambda t, y: [heating_rate(y[0], factor * I_max)], (0, 5000),
                    [300.0], method="LSODA", rtol=1e-8, atol=1e-7,
                    events=(reach_600, reach_1000))
    ends[factor] = run.y[0, -1]
T_end = brentq(lambda T: steady_irradiance(T) - 1.05 * I_max, T_high, 1600)
assert ends[0.95] < T_low and abs(ends[1.05] - T_end) < 0.1
t600, t1000 = run.t_events[0][0], run.t_events[1][0]
fastest = max(heating_rate(T, 1.05 * I_max) for T in np.arange(600.0, T_end, 2.0))

# Disc modes: finite-volume matrix, without and with mean-temperature feedback
T_op = 650.0
I_op = steady_irradiance(T_op)
s0 = (heating_rate(T_op + 0.01, I_op) - heating_rate(T_op - 0.01, I_op)) / 0.02
diffusivity = CONDUCTIVITY * wafer["thickness"] / heat_capacity(T_op)
nr, nt = 20, 32
dr, dtheta = RADIUS / nr, 2 * np.pi / nt
r = (np.arange(nr) + 0.5) * dr
radial = np.zeros((nr, nr))
for i in range(nr - 1):
    face = (i + 1) * dr
    radial[i, i] -= face / (r[i] * dr**2)
    radial[i, i + 1] += face / (r[i] * dr**2)
    radial[i + 1, i + 1] -= face / (r[i + 1] * dr**2)
    radial[i + 1, i] += face / (r[i + 1] * dr**2)
one = np.eye(nt)
angular = (np.roll(one, 1, axis=0) + np.roll(one, -1, axis=0) - 2 * one) / dtheta**2
laplace = np.kron(radial, one) + np.kron(np.diag(1 / r**2), angular)
open_loop = s0 * np.eye(nr * nt) + diffusivity * laplace
area = np.repeat(r, nt) / np.sum(np.repeat(r, nt))
closed_loop = open_loop - 2 * s0 * np.outer(np.ones(nr * nt), area)
open_rates = np.sort(np.linalg.eigvals(open_loop).real)[::-1]
closed_rates = np.sort(np.linalg.eigvals(closed_loop).real)[::-1]
j11 = jnp_zeros(1, 1)[0]
damping = diffusivity * (j11 / RADIUS)**2
assert abs(open_rates[0] - s0) < 1e-6
assert abs(open_rates[1] - (s0 - damping)) < 0.01 * damping
assert abs(closed_rates[0] - (s0 - damping)) < 0.01 * damping
R_critical = j11 * np.sqrt(diffusivity / s0)

# Unfiltered lamp, and the above-gap share that removes the instability
fine = np.arange(350.0, 1400.0, 2.0)
loss_curve = np.array([loss_flux(T) for T in fine])
band_curve = np.array([absorptivity(T) for T in fine])


def smallest_slope(share, below_gap):
    total = share * (1 - REFLECT) + (1 - share) * below_gap
    return np.min(np.gradient(np.log(loss_curve / total), np.log(fine)))


above, below = np.sum(lamp_nodes(0.3, 1.2)[1]), np.sum(lamp_nodes(1.2, 3.5)[1])
share_lamp = above / (above + below)
wide_curve = np.array([absorptivity(T, 1.2, 3.5) for T in fine])
slope_unfiltered = smallest_slope(share_lamp, wide_curve)
assert slope_unfiltered > 0
share_critical = brentq(lambda f: smallest_slope(f, band_curve), 0, 0.9)


# Neglected effects and parameter sensitivity at the lower turning point
def first_maximum(ambient=0.0, gas=0.0):
    temps = np.arange(320.0, 1000.0, 1.0)
    curve = np.array([steady_irradiance(T, ambient, gas) for T in temps])
    step = np.diff(curve)
    i = np.where((step[:-1] > 0) & (step[1:] <= 0))[0][0] + 1
    return temps[i], curve[i]


with_ambient = first_maximum(AMBIENT)
with_gas = first_maximum(AMBIENT, GAS_H)
wafer["cross"] *= 2
doubled = first_maximum()
wafer["cross"] /= 2


def gap_wavelength(T):
    gap = 1.17 - 4.73e-4 * T**2 / (T + 636)
    return const.h * const.c / const.e / gap * 1e6


assert gap_wavelength(T_high) < BAND_LO
drop = absorptivity(T_hot) * I_max * wafer["thickness"] / CONDUCTIVITY_HOT
wafer["nodes"] = 160
quadrature_shift = steady_irradiance(T_low) / I_max - 1
wafer["nodes"] = 80
assert abs(quadrature_shift) < 1e-5

# Same wafer without the film, then the optically thin limit
wafer["film"] = 1e5
bare_slope = min(-margin(T) for T in grid)
saved = wafer["thickness"]
wafer["thickness"] = 1e-7
thin_slope = -margin(T_op)
wafer["thickness"], wafer["film"] = saved, 8.0
assert abs(thin_slope - 2) < 0.02

a_op, loss_op = slopes(T_op)
print(f"Wafer thickness: {wafer['thickness'] * 1e4:.0f} um")
print(f"Wafer radius: {RADIUS * 10:.0f} mm")
print(f"Donor density: {wafer['doping']:.1e} cm^-3")
print(f"Free-carrier coefficient at 300 K: {wafer['cross']:.1e} cm2/um2")
print(f"Surface reflectance: {REFLECT:.2f}")
print(f"Intrinsic density prefactor: {NI_PREFACTOR:.1e} cm^-3 K^-1.5")
print(f"Intrinsic density activation energy: {NI_ENERGY:.2f} eV")
print(f"Film opaque beyond: {wafer['film']:.1f} um")
print(f"Lamp temperature: {LAMP_T:.0f} K")
print(f"Lamp band: {BAND_LO:.1f} to {BAND_HI:.1f} um")
print(f"Intrinsic density at 650 K: {intrinsic(T_op):.3e} cm^-3")
print(f"Lamp absorptivity at 650 K: {absorptivity(T_op):.4f}")
print(f"Total emissivity at 650 K: {emissivity(T_op):.4f}")
print(f"Steady irradiance at 650 K: {I_op:.2f} W/cm2")
print(f"Heat capacity per area at 650 K: {heat_capacity(T_op):.4f} J/(cm2 K)")
print(f"Absorptivity slope a at 650 K: {a_op:.3f}")
print(f"Emissivity slope e at 650 K: {loss_op - 4:.3f}")
print(f"Threshold 4 + e at 650 K: {loss_op:.3f}")
for T in simulated:
    print(f"Rate at {T:.0f} K, formula / simulated: "
          f"{growth_formula(T):.5f} / {simulated[T]:.5f} 1/s")
print(f"Lower turning temperature: {T_low:.1f} K")
print(f"Irradiance at lower turning temperature: {I_max:.2f} W/cm2")
print(f"Upper turning temperature: {T_high:.1f} K")
print(f"Irradiance at upper turning temperature: {I_min:.2f} W/cm2")
print(f"Hot state after upward jump: {T_hot:.1f} K")
print(f"Cold state after downward jump, 300 K walls: {T_cold:.1f} K")
print(f"End state from 300 K at 0.95 of turning irradiance: {ends[0.95]:.1f} K")
print(f"End state from 300 K at 1.05 of turning irradiance: {ends[1.05]:.1f} K")
print(f"Time from 300 K to 600 K at 1.05: {t600:.1f} s")
print(f"Time from 600 K to 1000 K at 1.05: {t1000 - t600:.1f} s")
print(f"Fastest heating in that runaway: {fastest:.1f} K/s")
print(f"Thermal conductivity used at 650 K: {CONDUCTIVITY:.2f} W/(cm K)")
print(f"Thermal diffusivity at 650 K: {diffusivity:.3f} cm2/s")
print(f"First lateral mode, zero of J1': {j11:.4f} (no unit)")
print(f"Lateral mode rate, formula: {s0 - damping:.5f} 1/s")
print(f"Lateral mode rate, matrix: {open_rates[1]:.5f} 1/s")
print(f"Largest rate with mean feedback, matrix: {closed_rates[0]:.5f} 1/s")
print(f"Radius above which lateral mode grows: {R_critical * 10:.1f} mm")
print(f"Unfiltered lamp, share below 1.2 um: {share_lamp:.3f} (no unit)")
print(f"Unfiltered lamp, least dlnI/dlnT: {slope_unfiltered:.3f} (no unit)")
print(f"Above-gap share that removes instability: {share_critical:.4f} (no unit)")
print(f"Without film, least dlnI/dlnT: {bare_slope:.3f} (no unit)")
print(f"Optically thin limit of dlnI/dlnT: {thin_slope:.4f} (no unit)")
print(f"Turning point with 300 K walls: {with_ambient[0]:.0f} K, "
      f"{with_ambient[1]:.2f} W/cm2")
print(f"Gas cooling coefficient tried: {GAS_H * 1e4:.0f} W/(m2 K)")
print(f"Turning point with walls and gas: {with_gas[0]:.0f} K, "
      f"{with_gas[1]:.2f} W/cm2")
print(f"Turning point, doubled carrier absorption: {doubled[0]:.0f} K, "
      f"{doubled[1]:.2f} W/cm2")
print(f"Band-edge wavelength at upper turning point: {gap_wavelength(T_high):.3f} um")
print(f"Band-edge wavelength in hot state: {gap_wavelength(T_hot):.3f} um")
print(f"Lamp absorptivity in hot state: {absorptivity(T_hot):.4f}")
print(f"Bound on through-wafer drop in hot state: {drop:.2f} K")
print(f"Relative irradiance shift, doubled quadrature: {quadrature_shift:.1e}")
print("success")
```

Output:

```
Wafer thickness: 775 um
Wafer radius: 150 mm
Donor density: 1.0e+16 cm^-3
Free-carrier coefficient at 300 K: 2.0e-18 cm2/um2
Surface reflectance: 0.30
Intrinsic density prefactor: 4.0e+16 cm^-3 K^-1.5
Intrinsic density activation energy: 0.60 eV
Film opaque beyond: 8.0 um
Lamp temperature: 2800 K
Lamp band: 1.5 to 3.5 um
Intrinsic density at 650 K: 1.477e+16 cm^-3
Lamp absorptivity at 650 K: 0.0493
Total emissivity at 650 K: 0.3817
Steady irradiance at 650 K: 15.68 W/cm2
Heat capacity per area at 650 K: 0.1465 J/(cm2 K)
Absorptivity slope a at 650 K: 11.279
Emissivity slope e at 650 K: 2.281
Threshold 4 + e at 650 K: 6.281
Rate at 450 K, formula / simulated: -0.00680 / -0.00680 1/s
Rate at 650 K, formula / simulated: 0.04057 / 0.04057 1/s
Rate at 1100 K, formula / simulated: -0.25234 / -0.25234 1/s
Lower turning temperature: 560.8 K
Irradiance at lower turning temperature: 25.84 W/cm2
Upper turning temperature: 839.0 K
Irradiance at upper turning temperature: 7.82 W/cm2
Hot state after upward jump: 1228.6 K
Cold state after downward jump, 300 K walls: 389.9 K
End state from 300 K at 0.95 of turning irradiance: 528.7 K
End state from 300 K at 1.05 of turning irradiance: 1243.7 K
Time from 300 K to 600 K at 1.05: 672.9 s
Time from 600 K to 1000 K at 1.05: 48.5 s
Fastest heating in that runaway: 74.0 K/s
Thermal conductivity used at 650 K: 0.60 W/(cm K)
Thermal diffusivity at 650 K: 0.317 cm2/s
First lateral mode, zero of J1': 1.8412 (no unit)
Lateral mode rate, formula: 0.03579 1/s
Lateral mode rate, matrix: 0.03580 1/s
Largest rate with mean feedback, matrix: 0.03580 1/s
Radius above which lateral mode grows: 51.5 mm
Unfiltered lamp, share below 1.2 um: 0.388 (no unit)
Unfiltered lamp, least dlnI/dlnT: 2.176 (no unit)
Above-gap share that removes instability: 0.1237 (no unit)
Without film, least dlnI/dlnT: -3.045 (no unit)
Optically thin limit of dlnI/dlnT: 1.9908 (no unit)
Turning point with 300 K walls: 567 K, 22.23 W/cm2
Gas cooling coefficient tried: 10 W/(m2 K)
Turning point with walls and gas: 556 K, 55.99 W/cm2
Turning point, doubled carrier absorption: 567 K, 14.69 W/cm2
Band-edge wavelength at upper turning point: 1.313 um
Band-edge wavelength in hot state: 1.575 um
Lamp absorptivity in hot state: 0.7000
Bound on through-wafer drop in hot state: 5.61 K
Relative irradiance shift, doubled quadrature: 1.3e-14
success
```
